# Why films of different thickness need not share a Kohler curve: a program that tests the result

```python
# RESULT UNDER TEST
# A metal film with diffuse surfaces in a perpendicular magnetic field obeys
#   (rho(B)-rho0)/rho0 = Re Phi(kappa + i h Phi(kappa))/Phi(kappa) - 1,
# which depends on kappa = thickness/mean free path as well as on the Kohler
# variable h = B/(n e rho0).  Here Phi(s) = s/F(s), F is the film-to-bulk
# conductivity ratio continued to complex s = d/mfp + i d/r, and r is the
# cyclotron radius of an electron moving in the plane at the Fermi speed.
# p = probability of specular reflection; n = carrier density; rho0 = the
# zero-field resistivity of the film itself.  Free-electron Fermi sphere;
# isotropic bulk scattering with a single relaxation time; p is taken to be
# the same at all angles of incidence.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq

mp.mp.dps = 30
e, m, hbar, kB = const.e, const.m_e, const.hbar, const.k
density = 8.5e28                 # rounded, copper-like, 1/m^3
kF = (3 * np.pi**2 * density)**(1 / 3)
vF = hbar * kF / m
um = 1e-6


def film_ratio(s, p=0):
    """Complex film conductivity ratio F(s), by exponential integrals."""
    s, p = mp.mpmathify(s), mp.mpf(p)
    terms = 1 if p == 0 else 80
    series = mp.mpf(0)
    for k in range(1, terms + 1):
        series += p**(k - 1) * (mp.expint(3, k * s) - mp.expint(5, k * s))
    loss = (1 - p) * (mp.mpf(1) / 4 - (1 - p) * series)
    return 1 - 3 * loss / (2 * s)


def Phi(s, p=0):
    return s / film_ratio(s, p)


def kohler_curve(kappa, h, p=0):
    zero = mp.re(Phi(mp.mpf(kappa), p))
    return float(mp.re(Phi(mp.mpc(kappa, h * zero), p)) / zero - 1)


def low_field_coefficient(kappa, p=0):
    x = mp.mpf(kappa)
    second = mp.diff(lambda s: Phi(s, p), x, 2)
    return float(mp.re(-Phi(x, p) * second / 2))


def bulk_resistivity(mfp):
    return m * vF / (density * e**2 * mfp)


def formula_resistivity(d, mfp, B, p=0):
    s = mp.mpc(d / mfp, d * e * B / (m * vF))
    return bulk_resistivity(mfp) * mfp / d * float(mp.re(Phi(s, p)))


def unit_gauss(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (x + 1) / 2, w / 2


def path_resistivity(d, mfp, B, p=0):
    """Resistivity from explicit backward helical paths with reflections."""
    tau, omega = mfp / vF, e * B / m
    longest = 30 * tau
    x, wx = unit_gauss(60)
    y, wy = unit_gauss(30)
    q, wq = unit_gauss(60)
    u = (x**3)[:, None]                      # |v_z|/vF
    z = (d * y**2)[None, :]
    weight = (3 * x**2 * wx * (1 - x**6))[:, None] * (2 * y * wy)[None, :]
    first_hit, crossing = z / (vF * u), d / (vF * u)
    azimuth = 2 * np.pi * np.arange(5) / 5
    start, end = np.zeros_like(first_hit), np.minimum(first_hit, longest)
    sxx, sxy, survival, hits = 0.0, 0.0, 1.0, 0
    while survival > 1e-8 and start.min() < longest:
        span = end - start
        t = start[:, :, None] + span[:, :, None] * q
        wt = (weight * span)[:, :, None] * wq * np.exp(-t / tau) * survival
        for angle in azimuth:
            old = angle - omega * t
            sxx += np.sum(wt * np.cos(old)) * np.cos(angle) / 5
            sxy += np.sum(wt * np.sin(old)) * np.cos(angle) / 5
        hits += 1
        survival *= p
        start, end = end, np.minimum(first_hit + hits * crossing, longest)
    scale = 3 * density * e**2 / m
    sxx, sxy = scale * sxx, scale * sxy
    return sxx / (sxx**2 + sxy**2)


# The complex film formula against explicit paths, with and without field
worst = 0.0
for d, mfp, B, p in [(0.5*um, 10*um, 0, 0), (0.5*um, 10*um, 2, 0),
                     (10*um, 10*um, 1, 0), (2*um, 10*um, 2, 0.5)]:
    direct = path_resistivity(d, mfp, B, p)
    worst = max(worst, abs(formula_resistivity(d, mfp, B, p) / direct - 1))
assert worst < 1e-4

# Fully specular surfaces restore the bulk resistivity at any field
specular = path_resistivity(10*um, 10*um, 2, 1) / bulk_resistivity(10*um)
assert abs(specular - 1) < 1e-4

# Same B/rho0, different thickness: explicit paths give different results
path_mr = []
for d in (0.5*um, 10*um):
    rho0 = path_resistivity(d, 10*um, 0)
    B = 0.1 * density * e * rho0
    value = path_resistivity(d, 10*um, B) / rho0 - 1
    assert abs(value - kohler_curve(d / (10*um), 0.1)) < 1e-4
    path_mr.append(value)
assert abs(path_mr[0] - path_mr[1]) > 0.01

# Thickness and mean free path doubled together: one common curve
twin = []
for a in (1, 2):
    rho0 = path_resistivity(a * 0.5*um, a * 10*um, 0)
    B = 1.0 / a
    change = path_resistivity(a * 0.5*um, a * 10*um, B) / rho0 - 1
    twin.append((B / (density * e * rho0), change))
assert np.allclose(twin[0], twin[1], rtol=1e-8, atol=0)

# Low-field law against explicit paths in a weak field
d, mfp = 2*um, 10*um
B = 0.1 * m * vF / (e * mfp)
rho0 = path_resistivity(d, mfp, 0)
weak_direct = path_resistivity(d, mfp, B) / rho0 - 1
weak_law = low_field_coefficient(d / mfp) * (B / (density * e * rho0))**2
assert abs(weak_direct / weak_law - 1) < 0.05

# Thin and thick limits of the low-field coefficient
k = 1e-3
L = np.log(1 / k) + 1 - np.euler_gamma
thin_law = 8 / 9 * (1 - 2 / L) / (k**2 * L**3)
thin_full = low_field_coefficient(k)
assert abs(thin_law / thin_full - 1) < 0.01
k, a = 20.0, 3 / 8
thick_law = -a**2 * k**2 / (k - a)**4
thick_full = low_field_coefficient(k)
assert abs(thick_law / thick_full - 1) < 1e-5

# The coefficient changes sign once on the scanned range
grid = np.geomspace(0.01, 20, 40)
signs = np.sign([low_field_coefficient(x) for x in grid])
changes = np.flatnonzero(signs[1:] != signs[:-1])
assert len(changes) == 1 and signs[0] > 0 and signs[-1] < 0
i = changes[0]
kappa_zero = brentq(low_field_coefficient, grid[i], grid[i + 1])

# High-field limit, for diffuse and partly specular surfaces
for p in (0, 0.5):
    high = float(mp.re(Phi(mp.mpc(0.05, 200), p)))
    assert abs(high - (0.05 + 3 * (1 - p) / 8)) < 1e-3


# Kohler scaling in a bulk conductor with two equally populated groups
def two_group_mr(mobilities, kohler_variable):
    mu = np.array(mobilities, dtype=float)
    sigma0 = np.mean(mu)
    B = kohler_variable / sigma0
    return (sigma0 / np.mean(mu / (1 + 1j * mu * B))).real - 1


groups = [two_group_mr(mu, 1.0) for mu in ((1, 3), (4, 12), (4, 3))]
assert abs(groups[0] - groups[1]) < 1e-12
assert abs(groups[0] - groups[2]) > 0.05


# Grazing electrons, |v_z| < 0.1 vF: zero-field share and field response
def angular_part(low, high, kappa, beta):
    x, w = unit_gauss(200)
    u = low + (high - low) * x**3
    du = (high - low) * 3 * x**2 * w
    s = kappa * (1 + 1j * beta)
    part = 1.5 * (1 - u**2) * (1 - u / s * (1 - np.exp(-s / u)))
    return np.sum(du * part / (1 + 1j * beta)).real


kap = 0.05
beta = 0.1 * float(Phi(mp.mpf(kap))) / kap
graze0, rest0 = angular_part(0, .1, kap, 0), angular_part(.1, 1, kap, 0)
grazeB = angular_part(0, .1, kap, beta)
restB = angular_part(.1, 1, kap, beta)
assert abs(graze0 + rest0 - float(film_ratio(kap))) < 1e-6
graze_share = graze0 / (graze0 + rest0)
graze_change, rest_change = grazeB / graze0 - 1, restB / rest0 - 1
assert graze_share > 0.1 and graze_change < rest_change < 0


# Illustrative open-orbit contribution in a bulk metal, without surface
# scattering: conductance share along y only
def open_orbit_mr(share, beta):
    def rho_xx(b):
        closed = (1 - share) / (1 + b**2)
        tensor = np.array([[closed, -closed * b],
                           [closed * b, closed + share]])
        return np.linalg.inv(tensor)[0, 0]
    return rho_xx(beta) / rho_xx(0) - 1


open_share = 0.01
assert abs(open_orbit_mr(open_share, 3.0) - open_share * 9) < 1e-10

# Worked example
mfp = 10*um
rho_bulk = bulk_resistivity(mfp)
print(f"carrier density: {density:.2e} 1/m^3")
print(f"Fermi wave number: {kF*1e-9:.2f} 1/nm; speed: {vF:.3e} m/s")
print(f"bulk mean free path: {mfp/um:.1f} um; specularity p = 0")
print(f"bulk resistivity: {rho_bulk*1e11:.3f} nOhm cm")
print(f"cyclotron radius at 1 T: {m*vF/e/um:.2f} um")
print(f"largest path/formula relative deviation: {worst:.1e}")
print(f"specular film, rho/rho_bulk at 2 T: {specular:.6f}")
top_field = 0.0
for d in (0.5*um, 2*um, 10*um, 40*um):
    kap = d / mfp
    ratio = float(Phi(mp.mpf(kap))) / kap
    field = density * e * rho_bulk * ratio
    top_field = max(top_field, field)
    values = [100 * kohler_curve(kap, h) for h in (0.1, 0.3, 1.0)]
    limit = 100 * ((kap + 3 / 8) / (kap * ratio) - 1)
    orbit = [100 * open_orbit_mr(open_share, h * ratio) for h in (0.1, 1)]
    print(f"FILM d = {d/um:.1f} um, d/mfp = {kap:.2f}")
    print(f"  rho0/rho_bulk = {ratio:.3f}; "
          f"rho0 = {ratio*rho_bulk*1e11:.2f} nOhm cm")
    print(f"  field at h = 0.1, 0.3, 1: {0.1*field:.3f}, "
          f"{0.3*field:.3f}, {field:.3f} T")
    print("  MR at h = 0.1, 0.3, 1: "
          + ", ".join(f"{v:.3f}" for v in values) + " %")
    print(f"  low-field C = {low_field_coefficient(kap):.4f}; "
          f"high-field limit = {limit:.2f} %")
    print(f"  bulk open-orbit estimate (no surfaces) at fields of h = 0.1, 1: "
          f"{orbit[0]:.3f}, {orbit[1]:.2f} %")
print(f"explicit paths, h = 0.1, d = 0.5 and 10 um: "
      f"{100*path_mr[0]:.3f}, {100*path_mr[1]:.3f} %")
print(f"C changes sign at d/mfp = {kappa_zero:.3f}")
print(f"C at d/mfp = 0.05, p = 0.5: {low_field_coefficient(0.05, 0.5):.3f}")
print(f"twins (0.5,10 um,1 T), (1,20 um,0.5 T): h = {twin[0][0]:.4f}, "
      f"{twin[1][0]:.4f}")
print(f"twin MR: {100*twin[0][1]:.3f}, {100*twin[1][1]:.3f} %")
print(f"two-group MR, original/both scaled/one scaled: "
      f"{groups[0]:.4f}, {groups[1]:.4f}, {groups[2]:.4f}")
print(f"0.5 um film: grazing (|vz|<0.1 vF) current share "
      f"{100*graze_share:.1f} %")
print(f"  sigma_xx change at h = 0.1, grazing/rest: "
      f"{100*graze_change:.1f}, {100*rest_change:.1f} %")

# Ordinary interconnect scale and neglected effects
room_d, room_mfp, room_B = 20e-9, 40e-9, 10.0
room_h = room_B / (density * e * formula_resistivity(room_d, room_mfp, 0))
room_mr = kohler_curve(room_d / room_mfp, room_h)
print(f"room-temperature film: d = {room_d*1e9:.0f} nm, "
      f"mfp = {room_mfp*1e9:.0f} nm, B = {room_B:.0f} T")
print(f"  h = {room_h:.4f}; MR = {100*room_mr:.5f} %")
temperature = 4.0
landau = hbar * e * top_field / m
X = 2 * np.pi**2 * kB * temperature / landau
fermi_energy = (hbar * kF)**2 / (2 * m)
print(f"open-orbit conductance share assumed: {100*open_share:.1f} %")
print(f"Landau spacing at {top_field:.2f} T: {landau/e*1e3:.3f} meV; "
      f"kT at {temperature:.0f} K: {kB*temperature/e*1e3:.3f} meV")
print(f"Landau spacing/Fermi energy: {landau/fermi_energy:.1e}; "
      f"thermal damping factor: {X/np.sinh(X):.1e}")
print(f"thickness subbands in 0.5 um film: {kF*0.5*um/np.pi:.0f}")
reflection = 0.2
grain_factor = mfp * reflection / (1 - reflection)
print(f"grain-boundary reflection assumed: {reflection:.1f}")
print(f"  grain parameter for 0.5 um grains: {grain_factor/(0.5*um):.1f}")
print(f"  grain size for parameter 0.1: {grain_factor/0.1/um:.0f} um")
print("done: every assertion held")
```

It prints:

```
carrier density: 8.50e+28 1/m^3
Fermi wave number: 13.60 1/nm; speed: 1.575e+06 m/s
bulk mean free path: 10.0 um; specularity p = 0
bulk resistivity: 6.574 nOhm cm
cyclotron radius at 1 T: 8.95 um
largest path/formula relative deviation: 1.4e-07
specular film, rho/rho_bulk at 2 T: 1.000000
FILM d = 0.5 um, d/mfp = 0.05
  rho0/rho_bulk = 7.728; rho0 = 50.80 nOhm cm
  field at h = 0.1, 0.3, 1: 0.692, 2.076, 6.919 T
  MR at h = 0.1, 0.3, 1: 3.258, 15.053, 40.520 %
  low-field C = 3.9356; high-field limit = 9.99 %
  bulk open-orbit estimate (no surfaces) at fields of h = 0.1, 1: 0.597, 59.72 %
FILM d = 2.0 um, d/mfp = 0.20
  rho0/rho_bulk = 3.096; rho0 = 20.35 nOhm cm
  field at h = 0.1, 0.3, 1: 0.277, 0.832, 2.772 T
  MR at h = 0.1, 0.3, 1: 0.543, 3.851, 15.131 %
  low-field C = 0.5641; high-field limit = -7.13 %
  bulk open-orbit estimate (no surfaces) at fields of h = 0.1, 1: 0.096, 9.58 %
FILM d = 10.0 um, d/mfp = 1.00
  rho0/rho_bulk = 1.462; rho0 = 9.61 nOhm cm
  field at h = 0.1, 0.3, 1: 0.131, 0.393, 1.309 T
  MR at h = 0.1, 0.3, 1: 0.030, 0.227, 0.012 %
  low-field C = 0.0309; high-field limit = -5.97 %
  bulk open-orbit estimate (no surfaces) at fields of h = 0.1, 1: 0.021, 2.14 %
FILM d = 40.0 um, d/mfp = 4.00
  rho0/rho_bulk = 1.103; rho0 = 7.25 nOhm cm
  field at h = 0.1, 0.3, 1: 0.099, 0.296, 0.988 T
  MR at h = 0.1, 0.3, 1: -0.009, -0.074, -0.512 %
  low-field C = -0.0085; high-field limit = -0.85 %
  bulk open-orbit estimate (no surfaces) at fields of h = 0.1, 1: 0.012, 1.22 %
explicit paths, h = 0.1, d = 0.5 and 10 um: 3.258, 0.030 %
C changes sign at d/mfp = 1.587
C at d/mfp = 0.05, p = 0.5: 0.997
twins (0.5,10 um,1 T), (1,20 um,0.5 T): h = 0.1445, 0.1445
twin MR: 5.861, 5.861 %
two-group MR, original/both scaled/one scaled: 0.1200, 0.1200, 0.0102
0.5 um film: grazing (|vz|<0.1 vF) current share 51.3 %
  sigma_xx change at h = 0.1, grazing/rest: -12.9, -0.3 %
room-temperature film: d = 20 nm, mfp = 40 nm, B = 10 T
  h = 0.0233; MR = 0.00767 %
open-orbit conductance share assumed: 1.0 %
Landau spacing at 6.92 T: 0.801 meV; kT at 4 K: 0.345 meV
Landau spacing/Fermi energy: 1.1e-04; thermal damping factor: 3.5e-03
thickness subbands in 0.5 um film: 2165
grain-boundary reflection assumed: 0.2
  grain parameter for 0.5 um grains: 5.0
  grain size for parameter 0.1: 25 um
done: every assertion held
```
